**Raman strain coefficient of a biaxial (001) film**

The program tests $\Delta\omega_L=\omega_0(K_{12}-K_{11}C_{12}/C_{11})\varepsilon$ for a nonpolar cubic film with a free surface. Here $\omega_0$ is the unstrained phonon wavenumber, $\varepsilon$ the in-plane strain, $K_{11}$ and $K_{12}$ the reduced phonon deformation potentials, and $C_{11}$ and $C_{12}$ the elastic stiffnesses. A group average asserts that cubic symmetry leaves three phonon constants. A microscopic diamond lattice then supplies the normal strain and phonon frequencies directly from its energy, and the program asserts that they agree with the derived formulas. It also asserts the secular matrix for a general strain, the biaxial modulus, the split into volume and shape parts, and the Raman selection rule. In the test lattice, the direct and derived longitudinal slopes are both −1.17052 in units of $\omega_0$. For the model film at 0.20% tension, the output gives a longitudinal shift of −0.854 cm⁻¹, against −1.200 cm⁻¹ if the out-of-plane strain is omitted.

## Program and output

```python
# RESULT UNDER TEST
# Longitudinal Raman shift of a biaxially strained (001) cubic film:
#   shift = b * e,   b = w0 * (K12 - K11 * C12 / C11)
# e: in-plane strain; w0: unstrained optical-phonon wavenumber;
# K11 = p/w0^2 and K12 = q/w0^2: reduced phonon deformation potentials for
# strain parallel and perpendicular to the vibration; C11, C12: stiffnesses.
# The free surface fixes the out-of-plane strain ezz.
# The formula is tested on a microscopic diamond lattice whose ezz and phonon
# frequencies come from its energy, not from the formula.
# Lattice units: bond length, bond force constant and reduced mass are 1.

import itertools
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq

# ---- Number of constants allowed by cubic symmetry ----
cubic_average = np.zeros((81, 81))
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        rotation = np.zeros((3, 3))
        for row in range(3):
            rotation[row, order[row]] = signs[row]
        pair = np.kron(rotation, rotation)
        cubic_average += np.kron(pair, pair) / 48
swap = np.zeros((9, 9))
for i in range(3):
    for j in range(3):
        swap[3 * i + j, 3 * j + i] = 1
symmetric_pair = (np.eye(9) + swap) / 2
constant_count = np.trace(cubic_average @ np.kron(symmetric_pair, symmetric_pair))
assert abs(constant_count - 3) < 1e-10

# ---- Microscopic diamond lattice: energy of one primitive cell ----
exx, eyy, ezz, eyz, exz, exy = sp.symbols("exx eyy ezz eyz exz exy")
ux, uy, uz = sp.symbols("ux uy uz")
strain_symbols = (exx, eyy, ezz, eyz, exz, exy)
shift_symbols = (ux, uy, uz)
deformation = sp.Matrix([[1 + exx, exy, exz],
                         [exy, 1 + eyy, eyz],
                         [exz, eyz, 1 + ezz]])
directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
directions = directions / np.sqrt(3)
bonds = [deformation * sp.Matrix(d.tolist()) + sp.Matrix(shift_symbols)
         for d in directions]
lengths = [sp.sqrt(v.dot(v)) for v in bonds]
morse_range = 2.0
angle_stiffness = 0.065
energy = sum((1 - sp.exp(-morse_range * (length - 1)))**2
             / (2 * morse_range**2) for length in lengths)
for i, j in itertools.combinations(range(4), 2):
    cosine = bonds[i].dot(bonds[j]) / (lengths[i] * lengths[j])
    # The same angle occurs at both atoms of the cell.
    energy += angle_stiffness * (cosine + sp.Rational(1, 3))**2

variables = strain_symbols + shift_symbols
shift_gradient = [sp.diff(energy, s) for s in shift_symbols]
shift_hessian = [sp.diff(g, s) for g in shift_gradient for s in shift_symbols]
strain_gradient = [sp.diff(energy, s) for s in (exx, eyy, ezz)]
gradient_function = sp.lambdify(variables, shift_gradient, "numpy", cse=True)
hessian_function = sp.lambdify(variables, shift_hessian, "numpy", cse=True)
stress_function = sp.lambdify(variables, strain_gradient, "numpy", cse=True)


def force_matrix(strain):
    """Optical force matrix after relaxing the internal displacement."""
    displacement = np.zeros(3)
    for _ in range(12):
        gradient = np.array(gradient_function(*strain, *displacement), float)
        hessian = np.array(hessian_function(*strain, *displacement), float)
        hessian = hessian.reshape(3, 3)
        step = np.linalg.solve(hessian, gradient)
        displacement -= step
        if np.max(np.abs(step)) < 1e-14:
            break
    residual = np.array(gradient_function(*strain, *displacement), float)
    assert np.max(np.abs(residual)) < 1e-12
    hessian = np.array(hessian_function(*strain, *displacement), float)
    return hessian.reshape(3, 3)


def cell_stress(strain):
    """Energy derivative per cell for strains with no internal displacement."""
    return np.array(stress_function(*strain, 0.0, 0.0, 0.0), float)


def slope(function, strain, size=1e-4):
    strain = np.array(strain, float)
    return (function(size * strain) - function(-size * strain)) / (2 * size)


unit_x = [1, 0, 0, 0, 0, 0]
unit_xy = [0, 0, 0, 0, 0, 1]
unstrained = force_matrix(np.zeros(6))
lattice_w0 = np.sqrt(unstrained[0, 0])
assert np.allclose(unstrained, lattice_w0**2 * np.eye(3), atol=1e-11)
uniaxial_change = slope(force_matrix, unit_x)
lattice_p = uniaxial_change[0, 0]
lattice_q = uniaxial_change[1, 1]
lattice_r = slope(force_matrix, unit_xy)[0, 1] / 2
lattice_stiffness = slope(cell_stress, unit_x)
lattice_c11, lattice_c12 = lattice_stiffness[:2]
lattice_k11 = lattice_p / lattice_w0**2
lattice_k12 = lattice_q / lattice_w0**2


def secular_matrix(strain, p, q, r):
    xx, yy, zz, yz, xz, xy = strain
    return np.array([
        [p * xx + q * (yy + zz), 2 * r * xy, 2 * r * xz],
        [2 * r * xy, p * yy + q * (xx + zz), 2 * r * yz],
        [2 * r * xz, 2 * r * yz, p * zz + q * (xx + yy)]])


general_strain = np.array([0.7, -0.4, 0.9, 0.3, -0.6, 0.5])
secular_error = np.max(np.abs(
    slope(force_matrix, general_strain)
    - secular_matrix(general_strain, lattice_p, lattice_q, lattice_r)))
assert secular_error < 1e-5


# ---- Biaxial lattice with a free surface ----
def free_surface_strain(e):
    def normal_stress(z):
        return cell_stress([e, e, z, 0, 0, 0])[2]
    z = brentq(normal_stress, -0.03, 0.03, xtol=1e-15)
    return np.array([e, e, z, 0, 0, 0])


def mode_frequencies(strain):
    """Return the z-polarized frequency and the mean in-plane frequency."""
    values, vectors = np.linalg.eigh(force_matrix(strain))
    z_mode = np.argmax(np.abs(vectors[2]))
    assert abs(vectors[2, z_mode]) > 1 - 1e-8
    frequencies = np.sqrt(values)
    return np.array([frequencies[z_mode], np.delete(frequencies, z_mode).mean()])


h = 1e-4
film_plus, film_minus = free_surface_strain(h), free_surface_strain(-h)
direct_ratio = (film_plus[2] - film_minus[2]) / (2 * h)
direct_slopes = (mode_frequencies(film_plus)
                 - mode_frequencies(film_minus)) / (2 * h * lattice_w0)
direct_modulus = (cell_stress(film_plus)[0] - cell_stress(film_minus)[0]) / (2 * h)


def strain_coefficients(k11, k12, c11, c12):
    """Relative singlet and doublet shifts per unit in-plane strain."""
    singlet = k12 - k11 * c12 / c11
    doublet = (k11 + k12 - 2 * k12 * c12 / c11) / 2
    return np.array([singlet, doublet])


def biaxial_modulus(c11, c12):
    return c11 + c12 - 2 * c12**2 / c11


formula_slopes = strain_coefficients(
    lattice_k11, lattice_k12, lattice_c11, lattice_c12)
assert abs(direct_ratio + 2 * lattice_c12 / lattice_c11) < 1e-5
assert np.allclose(direct_slopes, formula_slopes, atol=1e-5)
assert abs(direct_modulus - biaxial_modulus(lattice_c11, lattice_c12)) < 1e-5
# Omitting the out-of-plane strain must visibly fail.
assert abs(direct_slopes[0] - lattice_k12) > 0.05


# ---- Hydrostatic and shear parts from separate lattice deformations ----
def singlet_frequency(strain):
    return mode_frequencies(strain)[0]


def hydrostatic_frequency(strain):
    return np.sqrt(np.trace(force_matrix(strain)) / 3)


direct_gamma = -slope(hydrostatic_frequency, [1, 1, 1, 0, 0, 0]) / (3 * lattice_w0)
direct_shear = slope(singlet_frequency, [-0.5, -0.5, 1, 0, 0, 0]) / lattice_w0
split_slope = (-direct_gamma * (2 + direct_ratio)
               + 2 * direct_shear * (direct_ratio - 1) / 3)
assert abs(direct_gamma + (lattice_k11 + 2 * lattice_k12) / 6) < 1e-5
assert abs(direct_shear - (lattice_k11 - lattice_k12) / 2) < 1e-5
assert abs(split_slope - direct_slopes[0]) < 1e-5


# ---- Raman selection rule from a bond-polarizability model ----
def polarizability(strain, displacement):
    stretch = np.diag(1 + np.array(strain[:3]))
    total = np.zeros((3, 3))
    for direction in directions:
        bond = stretch @ direction + displacement
        total += np.linalg.norm(bond) * np.outer(bond, bond)
    return total


for strain in (np.zeros(6), free_surface_strain(0.002)):
    for axis in range(3):
        displacement = np.eye(3)[axis] * 1e-5
        raman = (polarizability(strain, displacement)
                 - polarizability(strain, -displacement)) / 2e-5
        others = [i for i in range(3) if i != axis]
        assert abs(raman[others[0], others[1]]) > 0.1
        raman[others[0], others[1]] = raman[others[1], others[0]] = 0
        assert np.max(np.abs(raman)) < 1e-8

# ---- Worked example: round parameters, rough Ge-on-Si regime ----
w0 = 300.0          # cm^-1
k11, k12 = -1.5, -2.0
c11, c12 = 130.0, 50.0   # GPa
e = 0.002
out_strain = -2 * c12 / c11 * e
stress = biaxial_modulus(c11, c12) * e
coefficients = w0 * strain_coefficients(k11, k12, c11, c12)
shift_l, shift_t = coefficients * e
# Direct roots of the strain matrix test the linearized shifts.
example_matrix = secular_matrix([e, e, out_strain, 0, 0, 0],
                                k11 * w0**2, k12 * w0**2, 0.0)
root_shifts = np.sqrt(w0**2 + np.diag(example_matrix)) - w0
assert abs(root_shifts[2] - shift_l) < shift_l**2 / w0
assert abs(root_shifts[0] - shift_t) < shift_t**2 / w0
root_correction = root_shifts[2] - shift_l
gamma = -(k11 + 2 * k12) / 6
shear = (k11 - k12) / 2
hydro_part = -gamma * w0 * (2 * e + out_strain)
shear_part = 2 * shear * w0 * (out_strain - e) / 3
assert abs(hydro_part + shear_part - shift_l) < 1e-10
wrong_shift = w0 * k12 * e
wrong_strain = shift_l / (w0 * k12)
reading_error = 0.1      # cm^-1
strain_error = reading_error / abs(coefficients[0])
shift_ghz = shift_l * 100 * constants.c / 1e9

# ---- Rough sizes of neglected effects ----
temperature_rise = 50.0        # K
thermal_coefficient = -0.02    # cm^-1/K, rough
expansion_mismatch = 3e-6      # 1/K, rough film minus substrate
tin_fraction = 0.01
tin_coefficient = -80.0        # cm^-1 per unit fraction, rough
thermal_shift = thermal_coefficient * temperature_rise
mismatch_shift = -coefficients[0] * expansion_mismatch * temperature_rise
tin_shift = tin_coefficient * tin_fraction
laser_nm, refractive_index, lattice_nm = 532.0, 5.0, 0.57
branch_drop = 60.0             # cm^-1, rough zone-centre to X drop
phonon_q = 4 * np.pi * refractive_index / laser_nm
dispersion_shift = -branch_drop * np.sin(phonon_q * lattice_nm / 4)**2
aperture = 0.9
leakage = 4 * (aperture / refractive_index)**2
leakage_shift = leakage * (shift_t - shift_l)
lattice_plus = singlet_frequency(free_surface_strain(e))
lattice_minus = singlet_frequency(free_surface_strain(-e))
nonlinear_shift = w0 * ((lattice_plus + lattice_minus) / (2 * lattice_w0) - 1)
assert abs(nonlinear_shift) < 0.1 * abs(shift_l)

print("TEST LATTICE (dimensionless)")
print(f"independent cubic constants: {constant_count:.0f}")
print(f"K11: {lattice_k11:.4f}")
print(f"K12: {lattice_k12:.4f}")
print(f"r/w0^2: {lattice_r / lattice_w0**2:.4f}")
print(f"C12/C11: {lattice_c12 / lattice_c11:.4f}")
print(f"ezz/e from energy: {direct_ratio:.5f}")
print(f"ezz/e from formula: {-2 * lattice_c12 / lattice_c11:.5f}")
print(f"singlet slope/w0, direct: {direct_slopes[0]:.5f}")
print(f"singlet slope/w0, formula: {formula_slopes[0]:.5f}")
print(f"doublet slope/w0, direct: {direct_slopes[1]:.5f}")
print(f"doublet slope/w0, formula: {formula_slopes[1]:.5f}")
print(f"largest secular-matrix error: {secular_error:.1e}")
print("EXAMPLE INPUTS")
print(f"unstrained wavenumber: {w0:.0f} cm^-1")
print(f"K11, K12: {k11:.1f}, {k12:.1f} (dimensionless)")
print(f"C11, C12: {c11:.0f}, {c12:.0f} GPa")
print(f"in-plane strain: {100 * e:.2f} %")
print("EXAMPLE RESULTS")
print(f"C12/C11: {c12 / c11:.4f} (dimensionless)")
print(f"out-of-plane strain: {100 * out_strain:.4f} %")
print(f"biaxial modulus: {biaxial_modulus(c11, c12):.2f} GPa")
print(f"in-plane stress: {stress:.4f} GPa")
print(f"longitudinal coefficient b: {coefficients[0]:.2f} cm^-1 per unit strain")
print(f"longitudinal shift: {shift_l:.4f} cm^-1")
print(f"longitudinal shift converted: {shift_ghz:.2f} GHz")
print(f"longitudinal line position: {w0 + shift_l:.3f} cm^-1")
print(f"doublet shift: {shift_t:.4f} cm^-1")
print(f"doublet minus singlet: {shift_t - shift_l:.4f} cm^-1")
print(f"Grueneisen parameter: {gamma:.4f} (dimensionless)")
print(f"shear parameter a_s: {shear:.4f} (dimensionless)")
print(f"hydrostatic part: {hydro_part:.4f} cm^-1")
print(f"shear part: {shear_part:.4f} cm^-1")
print(f"shift if ezz is omitted: {wrong_shift:.4f} cm^-1")
print(f"strain inferred if ezz is omitted: {100 * wrong_strain:.4f} %")
print(f"strain error for {reading_error:.1f} cm^-1: {100 * strain_error:.4f} %")
print(f"square-root correction: {root_correction:.5f} cm^-1")
print("NEGLECTED EFFECTS (rough estimates)")
print(f"temperature rise: {temperature_rise:.0f} K")
print(f"thermal coefficient: {thermal_coefficient:.2f} cm^-1/K")
print(f"thermal phonon shift: {thermal_shift:.2f} cm^-1")
print(f"expansion mismatch: {expansion_mismatch:.0e} 1/K")
print(f"mismatch-strain shift: {mismatch_shift:.3f} cm^-1")
print(f"tin fraction: {100 * tin_fraction:.0f} %")
print(f"tin coefficient: {tin_coefficient:.0f} cm^-1 per unit fraction")
print(f"tin shift: {tin_shift:.2f} cm^-1")
print(f"laser wavelength: {laser_nm:.0f} nm; index: {refractive_index:.0f}")
print(f"lattice constant: {lattice_nm:.2f} nm; branch drop: {branch_drop:.0f} cm^-1")
print(f"phonon wavevector: {phonon_q:.4f} nm^-1")
print(f"finite-wavevector shift without absorption: {dispersion_shift:.3f} cm^-1")
print(f"numerical aperture: {aperture:.1f}; leakage bound: {leakage:.3f}")
print(f"doublet-leakage shift at full longitudinal strength: {leakage_shift:.3f} cm^-1")
print(f"test-lattice nonlinear shift: {nonlinear_shift:.4f} cm^-1")
print("finished without a failed check")
```

Printed output:

```
TEST LATTICE (dimensionless)
independent cubic constants: 3
K11: -0.5795
K12: -1.3941
r/w0^2: 0.0313
C12/C11: 0.3858
ezz/e from energy: -0.77165
ezz/e from formula: -0.77165
singlet slope/w0, direct: -1.17052
singlet slope/w0, formula: -1.17052
doublet slope/w0, direct: -0.44894
doublet slope/w0, formula: -0.44894
largest secular-matrix error: 1.6e-07
EXAMPLE INPUTS
unstrained wavenumber: 300 cm^-1
K11, K12: -1.5, -2.0 (dimensionless)
C11, C12: 130, 50 GPa
in-plane strain: 0.20 %
EXAMPLE RESULTS
C12/C11: 0.3846 (dimensionless)
out-of-plane strain: -0.1538 %
biaxial modulus: 141.54 GPa
in-plane stress: 0.2831 GPa
longitudinal coefficient b: -426.92 cm^-1 per unit strain
longitudinal shift: -0.8538 cm^-1
longitudinal shift converted: -25.60 GHz
longitudinal line position: 299.146 cm^-1
doublet shift: -0.5885 cm^-1
doublet minus singlet: 0.2654 cm^-1
Grueneisen parameter: 0.9167 (dimensionless)
shear parameter a_s: 0.2500 (dimensionless)
hydrostatic part: -0.6769 cm^-1
shear part: -0.1769 cm^-1
shift if ezz is omitted: -1.2000 cm^-1
strain inferred if ezz is omitted: 0.1423 %
strain error for 0.1 cm^-1: 0.0234 %
square-root correction: -0.00122 cm^-1
NEGLECTED EFFECTS (rough estimates)
temperature rise: 50 K
thermal coefficient: -0.02 cm^-1/K
thermal phonon shift: -1.00 cm^-1
expansion mismatch: 3e-06 1/K
mismatch-strain shift: 0.064 cm^-1
tin fraction: 1 %
tin coefficient: -80 cm^-1 per unit fraction
tin shift: -0.80 cm^-1
laser wavelength: 532 nm; index: 5
lattice constant: 0.57 nm; branch drop: 60 cm^-1
phonon wavevector: 0.1181 nm^-1
finite-wavevector shift without absorption: -0.017 cm^-1
numerical aperture: 0.9; leakage bound: 0.130
doublet-leakage shift at full longitudinal strength: 0.034 cm^-1
test-lattice nonlinear shift: 0.0001 cm^-1
finished without a failed check
```
